# Why truncated bands give an insulator a false Drude response: verification in Python

```python
# RESULT UNDER TEST
# Velocity-gauge susceptibility of a filled band in a periodic potential:
#   chi_V(w) = -(wp/w)^2 F_N(w)
#   F_N(w) = 1 - (hbar^2/m) < sum_c |kappa_cv|^2 2 D/(D^2-w^2) >_k
# kappa = p/hbar (1/nm), D = E_c-E_v (eV), w = photon energy (eV),
# wp = plasma energy (eV), N = number of bands kept.
# F_N(0) = eta_N vanishes for all bands and is the missing oscillator strength
# otherwise, so that chi_V -> -eta_N (wp/w)^2. The remainder is the
# length-gauge susceptibility chi_L. Lengths are in nm, energies in eV.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigh_tridiagonal

hb2m = sc.hbar**2 / sc.m_e / sc.e * 1e18        # hbar^2/m, eV nm^2
coul = sc.e / sc.epsilon_0 * 1e9                # e^2/eps0, eV nm
a, area = 0.25, 0.16                            # cell length, chain area
V1, V2 = -0.85, 3.0                             # Fourier components, eV
G = 2 * np.pi / a
density = 2 / (a * area)                        # electrons per nm^3
wp2 = coul * density * hb2m                     # squared plasma energy
g = np.arange(-10, 11)
nb = len(g)
Vmat = (V1 * (np.eye(nb, k=1) + np.eye(nb, k=-1))
        + V2 * (np.eye(nb, k=2) + np.eye(nb, k=-2)))


def mesh(nk):
    return ((np.arange(nk) + 0.5) / nk - 0.5) * G


def bands(k):
    k = np.atleast_1d(k)
    H = np.tile(Vmat, (len(k), 1, 1))
    i = np.arange(nb)
    H[:, i, i] += hb2m / 2 * (k[:, None] + G * g)**2
    return np.linalg.eigh(H)


def bands_and_momentum(k):
    E, C = bands(k)
    wave = k[:, None] + G * g
    return E, C.transpose(0, 2, 1) @ (wave[:, :, None] * C)


def bracket(E, P, N, w=0.0, v=0):
    """Diamagnetic plus interband term for filled band v, empty v+1..N-1."""
    D = E[:, v+1:N] - E[:, v:v+1]
    s = P[:, v+1:N, v]**2 * 2 * D / (D**2 - w**2)
    return 1 - hb2m * s.sum(axis=1).mean()


def chi_velocity(E, P, N, w):
    return -wp2 / w**2 * bracket(E, P, N, w)


def chi_length(E, P, N, w=0.0):
    D = E[:, 1:N] - E[:, :1]
    x2 = (hb2m * P[:, 1:N, 0] / D)**2
    return coul * density * (x2 * 2*D / (D**2 - w**2)).sum(axis=1).mean()


def static_stiffness(E, P, lo, hi, shift=0.003):
    """Energy curvature of the lowest kept band in a static vector potential,
    divided by hbar^2/m; the kept bands are lo..hi-1."""
    i = np.arange(hi - lo)
    total = 0.0
    for s in (shift, -shift):
        H = hb2m * s * P[:, lo:hi, lo:hi]
        H[:, i, i] += E[:, lo:hi] + hb2m * s**2 / 2
        total += (np.linalg.eigvalsh(H)[:, 0] - E[:, lo]).mean()
    return total / (hb2m * shift**2)


def scalar_response(k, q, N, w=0.0, shifts=(0,)):
    """Response to a scalar potential of wavevector q, from overlaps only."""
    E0, C0 = bands(k)
    E1, C1 = bands(k + q)
    D = E1[:, 1:N] - E0[:, :1]
    M = np.array([np.einsum('kgc,kg->kc', C1[:, :, 1:N],
                            np.roll(C0[:, :, 0], s, axis=1)) for s in shifts])
    wave = q + G * np.array(shifts)
    weighted = (M * (2 * D / (D**2 - w**2))).reshape(len(shifts), -1)
    T = weighted @ M.reshape(len(shifts), -1).T / len(k)
    return coul * density * T / np.outer(wave, wave)


def driven_bracket(E, P, N, w, amp=0.002, ramp=8, per=200):
    """Propagate N bands under a slowly switched oscillating vector potential
    and extract the in-phase current, in units of the diamagnetic current."""
    dt = 2 * np.pi / w / per                    # time in hbar/eV
    i = np.arange(N)
    Pn = P[:, :N, :N]
    psi = np.zeros((len(E), N), complex)
    psi[:, 0] = 1

    def drive(t):
        s = min(t * w / (2 * np.pi * ramp), 1.0)
        return amp * s**3 * (10 - 15*s + 6*s*s) * np.cos(w * t)

    acc = 0.0
    for step in range((ramp + 1) * per):
        H = hb2m * drive((step + 0.5) * dt) * Pn
        H[:, i, i] += E[:, :N]
        e, U = np.linalg.eigh(H)
        c = np.einsum('kna,kn->ka', U, psi) * np.exp(-1j * e * dt)
        psi = np.einsum('kna,ka->kn', U, c)
        if step >= ramp * per:
            t = (step + 1) * dt
            p = np.einsum('kn,knm,km->k', psi.conj(), Pn, psi).real.mean()
            acc += 2 * (p + drive(t)) * np.cos(w * t) / per
    return acc / amp


k = mesh(1200)
E, P = bands_and_momentum(k)
edge = bands(np.array([G / 2]))[0][0]
gap = edge[1] - edge[0]
chi0 = chi_length(E, P, nb)

# Complete set: cancellation; truncated sets: stiffness against static A.
eta_all = bracket(E, P, nb)
assert abs(eta_all) < 1e-8
assert abs(static_stiffness(E, P, 0, nb)) < 5e-5
stiff = {N: static_stiffness(E, P, 0, N) for N in (2, 3, 4)}
for N in stiff:
    assert abs(stiff[N] - bracket(E, P, N)) < 5e-5
assert stiff[2] > 1e-3

# Length-gauge part, truncated and complete, against scalar-potential response.
q = 0.005
for N in (2, nb):
    for w in (0.0, 0.8):
        ref = scalar_response(k, q, N, w)[0, 0]
        assert abs(ref / chi_length(E, P, N, w) - 1) < 1e-3
scalar0 = scalar_response(k, q, nb)[0, 0]
ref = scalar_response(k, q, nb, 0.8)[0, 0]
assert abs(chi_velocity(E, P, nb, 0.8) / ref - 1) < 1e-3
# Removing the static bracket from the truncated velocity result cures it.
cured = chi_velocity(E, P, 2, 0.1) + wp2 / 0.1**2 * bracket(E, P, 2)
assert abs(cured / scalar_response(k, q, 2, 0.1)[0, 0] - 1) < 1e-3

# Frequency-dependent bracket against real time propagation.
w_drive = 0.6
Es, Ps = bands_and_momentum(mesh(40))
F_time = driven_bracket(Es, Ps, 3, w_drive)
F_formula = bracket(Es, Ps, 3, w_drive)
assert abs(F_time - F_formula) < 1e-3

# Two filled bands, the lower one dropped: bracket of the upper one.
F_drop = bracket(E, P, nb, v=1)
lost = 2 * hb2m * (P[:, 1, 0]**2 / (E[:, 1] - E[:, 0])).mean()
assert abs(F_drop - static_stiffness(E, P, 1, nb)) < 5e-5
assert abs(F_drop + lost) < 1e-6 and F_drop < 0

# Coarse k mesh with all bands: residue is the mean band curvature.
coarse = {}
for nk in (8, 16, 32):
    kc = mesh(nk)
    coarse[nk] = bracket(*bands_and_momentum(kc), nb)
    h = 0.005
    curv = (bands(kc+h)[0] + bands(kc-h)[0] - 2*bands(kc)[0])[:, 0] / h**2
    assert abs(coarse[nk] - curv.mean() / hb2m) < 1e-3

# Sizes of neglected effects.
eps = np.eye(7) + scalar_response(k, q, nb, shifts=tuple(range(-3, 4)))
chi_local = 1 / np.linalg.inv(eps)[3, 3] - 1
h = 0.01
near = bands(np.array([G/2 - h, G/2 + h]))[0]
curvature = (near.sum(axis=0) - 2 * edge) / h**2
m_hole, m_el = -hb2m / curvature[0], hb2m / curvature[1]
mu = m_hole * m_el / (m_hole + m_el)
eps_screen, radius, dx = 3.0, 0.2, 0.05
x = np.arange(-30, 30 + dx/2, dx)
kin = hb2m / (2 * mu * dx**2)
pot = -coul / (4*np.pi*eps_screen) / np.sqrt(x**2 + radius**2)
binding = -eigh_tridiagonal(2*kin + pot, -kin*np.ones(len(x)-1),
                            eigvals_only=True, select='i',
                            select_range=(0, 0))[0]
kT = sc.k * 300 / sc.e
z = np.exp(-np.abs(E[:, :2] - edge[:2].mean()) / kT)
p_diag = np.stack([P[:, 0, 0], P[:, 1, 1]], axis=1)
thermal = hb2m * (z / (1 + z)**2 / kT * p_diag**2).sum(axis=1).mean()
E_sigma, E_ion, mass_CH = 10.0, 0.1, 13.0
chi_sigma = 4 * wp2 / E_sigma**2                # 8 sigma electrons per cell
chi_ion = wp2 * sc.m_e / (mass_CH * sc.atomic_mass) / E_ion**2

print(f"cell length {a} nm, area per chain {area} nm^2")
print(f"Fourier components V1 = {V1} eV, V2 = {V2} eV")
print(f"hbar^2/m = {hb2m:.5f} eV nm^2, e^2/eps0 = {coul:.4f} eV nm")
print(f"electron density {density:.1f} nm^-3")
print(f"plasma energy {np.sqrt(wp2):.3f} eV, squared {wp2:.2f} eV^2")
print(f"gap at zone edge {gap:.3f} eV")
print(f"plane waves = all bands: {nb}; k points {len(k)}")
print(f"static chi_L, all bands {chi0:.3f}; from scalar potential "
      f"{scalar0:.3f}")
print(f"|eta| with all bands {abs(eta_all):.1e}")
print("N, eta_N, static chi_L, crossover photon energy (eV):")
for N in range(2, 9):
    eta, cl = bracket(E, P, N), chi_length(E, P, N)
    print(f"  {N}  {eta:.3e}  {cl:.4f}  {np.sqrt(wp2*eta/cl):.4f}")
print("chi_V at photon energies 1.0, 0.3, 0.1, 0.03 eV:")
for N in (2, 3, 4, 5, 6, nb):
    vals = [chi_velocity(E, P, N, w) for w in (1.0, 0.3, 0.1, 0.03)]
    print(f"  N={N:2d} " + " ".join(f"{v:12.3f}" for v in vals))
vals = [chi_length(E, P, 2, w) for w in (1.0, 0.3, 0.1, 0.03)]
print("chi_L, N=2, same energies: " + " ".join(f"{v:.3f}" for v in vals))
print(f"N=2 at 0.1 eV after subtraction of eta: chi = {cured:.3f}")
print(f"wavelength at 0.1 eV: {sc.h*sc.c/(0.1*sc.e)*1e6:.2f} um")
print(f"eta allowed for 1% error at 0.1 eV: {0.01*chi0*0.01/wp2:.2e}")
for N in stiff:
    print(f"static-A energy curvature / (hbar^2/m), N={N}: {stiff[N]:.5f}")
print(f"F_3 at {w_drive} eV, 40 k points: time propagation {F_time:.5f}, "
      f"formula {F_formula:.5f}")
print(f"second band filled, first dropped: F(0) = {F_drop:.4f}")
for nk in coarse:
    print(f"all bands, {nk} k points: F(0) = {coarse[nk]:.3e}")
print("Neglected effects:")
print(f"  static chi with local fields (planar RPA) {chi_local:.3f}")
print(f"  edge masses: hole {m_hole:.4f}, electron {m_el:.4f} m_e")
print(f"  exciton binding for parabolic bands {binding:.3f} eV (screening {eps_screen}, "
      f"radius {radius} nm)")
print(f"  thermal Drude fraction at 300 K {thermal:.1e}")
print(f"  sigma electrons: chi about {chi_sigma:.1f} "
      f"(8 per cell, {E_sigma:.0f} eV)")
print(f"  hypothetical ions, not neutral CH groups: chi about {chi_ion:.2f} (charge e, {mass_CH:.0f} u, "
      f"{E_ion} eV)")
print("OK")
```

Running it gives:

```
cell length 0.25 nm, area per chain 0.16 nm^2
Fourier components V1 = -0.85 eV, V2 = 3.0 eV
hbar^2/m = 0.07620 eV nm^2, e^2/eps0 = 18.0951 eV nm
electron density 50.0 nm^-3
plasma energy 8.303 eV, squared 68.94 eV^2
gap at zone edge 1.487 eV
plane waves = all bands: 21; k points 1200
static chi_L, all bands 20.536; from scalar potential 20.536
|eta| with all bands 2.5e-14
N, eta_N, static chi_L, crossover photon energy (eV):
  2  1.296e-02  20.5360  0.2086
  3  1.243e-02  20.5361  0.2043
  4  2.071e-03  20.5363  0.0834
  5  2.995e-05  20.5363  0.0100
  6  1.678e-07  20.5363  0.0008
  7  1.057e-07  20.5363  0.0006
  8  1.142e-08  20.5363  0.0002
chi_V at photon energies 1.0, 0.3, 0.1, 0.03 eV:
  N= 2       31.942       11.298      -68.768     -972.552
  N= 3       31.978       11.706      -65.103     -931.835
  N= 4       32.693       19.643        6.336     -138.069
  N= 5       32.834       21.207       20.404       18.249
  N= 6       32.836       21.229       20.610       20.530
  N=21       32.836       21.230       20.611       20.543
chi_L, N=2, same energies: 32.836 21.229 20.611 20.543
N=2 at 0.1 eV after subtraction of eta: chi = 20.611
wavelength at 0.1 eV: 12.40 um
eta allowed for 1% error at 0.1 eV: 2.98e-05
static-A energy curvature / (hbar^2/m), N=2: 0.01296
static-A energy curvature / (hbar^2/m), N=3: 0.01243
static-A energy curvature / (hbar^2/m), N=4: 0.00207
F_3 at 0.6 eV, 40 k points: time propagation -0.10616, formula -0.10622
second band filled, first dropped: F(0) = -0.9870
all bands, 8 k points: F(0) = 6.082e-01
all bands, 16 k points: F(0) = 1.978e-01
all bands, 32 k points: F(0) = 1.209e-02
Neglected effects:
  static chi with local fields (planar RPA) 18.742
  edge masses: hole 0.0676, electron 0.0598 m_e
  exciton binding for parabolic bands 0.655 eV (screening 3.0, radius 0.2 nm)
  thermal Drude fraction at 300 K 1.4e-13
  sigma electrons: chi about 2.8 (8 per cell, 10 eV)
  hypothetical ions, not neutral CH groups: chi about 0.29 (charge e, 13 u, 0.1 eV)
OK
```
